# The 2n+1 theorem when the normalisation depends on the perturbation: a program that tests the result

```python
# 2n+1 theorem with lambda-dependent constraints C_ij = <psi_i|S(lam)|psi_j> - delta_ij = 0.
# E = sum_i <psi_i|h|psi_i> + int(a n^2/2 + b n^3/3), n(x) = sum_i <psi_i|K(x,lam)|psi_i>,
# K = |x><x| + Q(x)|beta><beta|, S = int K = 1 + q|beta><beta|, h = T + D0|beta><beta| + int V K.
# Z = E - sum Lam_ji C_ij. Claim: psi to order n and Lam to order m give E(lam) through order
# min(2n+1, n+m+1); explicit E1, variational E2[phi] and E3 need only psi0, psi1, eps, Lam1.
# Xk is the Taylor coefficient of lam^k; lam displaces the ultrasoft atom B. Hartree units.
# Reference: self-consistent diagonalisation at complex lam on a circle (real-orbital, bilinear
# forms are holomorphic in lam) and Cauchy integrals for the exact Taylor coefficients.
import numpy as np
import scipy.linalg as la
from math import factorial
from scipy.special import eval_hermitenorm
from scipy.constants import physical_constants as pc

L, G, N = 8.0, 33, 2
RA, RB, VA, VB, sV = 3.0, 5.0, -4.0, -3.0, 0.7
sb, sQ, q, D0, a, b = 0.5, 0.5, 0.5, 0.5, 1.0, 0.5
dx = L / G
x = dx * np.arange(G)
kk = 2 * np.pi * np.fft.fftfreq(G, dx)
F = np.fft.fft(np.eye(G)) / np.sqrt(G)
T = (F.conj().T @ np.diag(kk**2 / 2) @ F).real
cb = np.sqrt(dx) * (np.pi * sb**2) ** -0.25
cQ = q / (np.sqrt(2 * np.pi) * sQ)
I, IN = np.eye(G), np.eye(N)

def gauss(R, s):
    return sum(np.exp(-(x - R - m * L) ** 2 / (2 * s * s)) for m in (-1, 0, 1))

def gauss_taylor(R, s, k):
    us = [(x - R - m * L) / s for m in (-1, 0, 1)]
    return sum(eval_hermitenorm(k, u) * np.exp(-u * u / 2) for u in us) / (factorial(k) * s**k)

def operators(lam):
    be, Q = cb * gauss(RB + lam, sb), cQ * gauss(RB + lam, sQ)
    V = VA * gauss(RA, sV) + VB * gauss(RB + lam, sV)
    P = np.outer(be, be)
    return be, Q, T + np.diag(V) + (D0 + dx * V @ Q) * P, I + q * P

def density(p, o):
    return (p**2).sum(1) / dx + o[1] * ((o[0] @ p) ** 2).sum()

def energy(p, o):
    n = density(p, o)
    return np.trace(p.T @ o[2] @ p) + dx * np.sum(a * n**2 / 2 + b * n**3 / 3)

def ham(n, o):
    v = a * n + b * n**2
    return o[2] + np.diag(v) + (dx * v @ o[1]) * np.outer(o[0], o[0])

def inv_sqrt(M):  # Newton-Schulz, M close to the unit matrix
    Y = np.eye(len(M)) + 0 * M
    for _ in range(15):
        Y = Y @ (3 * np.eye(len(M)) - M @ Y @ Y) / 2
    return Y

def orthonormalise(p, S):
    return p @ inv_sqrt(p.T @ S @ p)

def scf(o, n):
    for _ in range(300):
        H = ham(n, o)
        if np.iscomplexobj(H):
            w, U = np.linalg.eig(np.linalg.solve(o[3], H))
            p = U[:, np.argsort(w.real)[:N]]
            p = orthonormalise(p / np.sqrt(np.diag(p.T @ o[3] @ p)), o[3])
        else:
            p = la.eigh(H, o[3])[1][:, :N]
        nout = density(p, o)
        if np.abs(nout - n).max() < 1e-11:
            return p, nout
        n = n + 0.5 * (nout - n)
    raise RuntimeError("SCF not converged")

def lagrangian(p, Lam, o):
    return energy(p, o) - np.sum(Lam.T * (p.T @ o[3] @ p - IN))

# ---------- unperturbed state ----------
o0 = operators(0.0)
n0 = scf(o0, np.full(G, N / L))[1]
epsall, U0 = la.eigh(ham(n0, o0), o0[3])
p0, Uc, eps = U0[:, :N], U0[:, N:], epsall[:N]

# ---------- reference road: Cauchy contour ----------
r, M = 0.1, 24
lams = r * np.exp(2j * np.pi * np.arange(M) / M)
ops = [operators(l) for l in lams]
def coef(vals, k):
    return (np.tensordot(lams ** (-k), np.array(vals), axes=(0, 0)) / M).real
ps, Ls, Es = [], [], []
for o in ops:
    p, n = scf(o, n0.astype(complex))
    ov = p0.T @ o0[3] @ p
    p = p @ ov.T @ inv_sqrt(ov @ ov.T)      # gauge: <psi0|S0|psi> symmetric
    ps.append(p); Ls.append(p.T @ ham(n, o) @ p); Es.append(energy(p, o))
Eex = [coef(Es, k) for k in range(13)]
pex = [coef(ps, k) for k in range(4)]
Lex = [coef(Ls, k) for k in range(4)]
def real_energy(l):
    o = operators(l)
    return energy(scf(o, n0)[0], o)
for l in (0.05, -0.05):
    assert abs(real_energy(l) - sum(Eex[k] * l**k for k in range(13))) < 1e-10

# ---------- derived road: analytic operator coefficients ----------
be = [cb * gauss_taylor(RB, sb, k) for k in range(4)]
Qk = [cQ * gauss_taylor(RB, sQ, k) for k in range(4)]
Vk = [VB * gauss_taylor(RB, sV, k) for k in range(4)]
Vk[0] = Vk[0] + VA * gauss(RA, sV)
P = [sum(np.outer(be[j], be[k - j]) for j in range(k + 1)) for k in range(4)]
K = [sum(Qk[j][:, None, None] * P[k - j][None] for j in range(k + 1)) for k in range(4)]
K[0][np.arange(G), np.arange(G), np.arange(G)] += 1 / dx
intK = lambda v, k: dx * np.einsum('x,xmn->mn', v, K[k])
dens = lambda A, k, B: np.einsum('xmn,mn->x', K[k], A @ B.T)
S = [intK(np.ones(G), k) for k in range(4)]
h = [(k == 0) * T + D0 * P[k] + sum(intK(Vk[j], k - j) for j in range(k + 1)) for k in range(4)]
for k in range(4):
    assert np.abs(S[k] - coef([o[3] for o in ops], k)).max() < 1e-9
    assert np.abs(h[k] - coef([o[2] for o in ops], k)).max() < 1e-9
v0, f, g = a * n0 + b * n0**2, a + 2 * b * n0, 2 * b
Hb = [h[k] + intK(v0, k) for k in range(4)]
def form(A, k, B):  # sum_i <A_i|Hbar_k - eps_i S_k|B_i>
    return np.trace(A.T @ Hb[k] @ B) - np.sum(eps * np.diag(A.T @ S[k] @ B))
n1of = lambda ph: dens(p0, 1, p0) + 2 * dens(p0, 0, ph)
S1o = p0.T @ S[1] @ p0
rho = np.einsum('xmn,mc,ni->cix', K[0], Uc, p0, optimize=True).reshape(-1, G)
Hess = np.diag((epsall[N:, None] - eps[None]).ravel()) + 2 * dx * (rho * f) @ rho.T
def response(occ):
    rhs = (Uc.T @ (Hb[1] @ p0 - S[1] @ p0 * eps)).ravel() + dx * rho @ (f * n1of(occ))
    return occ + Uc @ np.linalg.solve(Hess, -rhs).reshape(-1, N)
def E2terms(ph):
    return [form(ph, 0, ph), 2 * form(ph, 1, p0), form(p0, 2, p0), dx * np.sum(f * n1of(ph) ** 2) / 2]
def H1of(ph):
    return Hb[1] + intK(f * n1of(ph), 0)
def Lam1(ph):
    return p0.T @ H1of(ph) @ p0 - S1o * eps + (eps[:, None] - eps[None]) * (p0.T @ S[0] @ ph)
def E3terms(ph):
    n1 = n1of(ph)
    n2 = dens(p0, 2, p0) + 2 * dens(ph, 1, p0) + dens(ph, 0, ph)
    C2 = ph.T @ S[0] @ ph + ph.T @ S[1] @ p0 + p0.T @ S[1] @ ph + p0.T @ S[2] @ p0
    return [form(ph, 1, ph), 2 * form(ph, 2, p0), form(p0, 3, p0), dx * np.sum(f * n1 * n2),
            dx * g * np.sum(n1**3) / 6, -np.sum(Lam1(ph).T * C2)]

p1 = response(-0.5 * p0 @ S1o)
L1 = p0.T @ H1of(p1) @ p0 - 0.5 * (eps[:, None] + eps[None]) * S1o
E1, E2, E3 = form(p0, 1, p0), sum(E2terms(p1)), sum(E3terms(p1))
res = Hb[0] @ p1 - S[0] @ p1 * eps + H1of(p1) @ p0 - S[1] @ p0 * eps - S[0] @ p0 @ L1
assert np.abs(res).max() < 1e-8
assert np.abs(p1 - pex[1]).max() < 1e-7 and np.abs(L1 - Lex[1]).max() < 1e-7
assert abs(E1 - Eex[1]) < 1e-8 and abs(E2 - Eex[2]) < 1e-7 and abs(E3 - Eex[3]) < 1e-7

# gauge invariance, constrained minimum, need for S1 in the constraint
pg = p1 + p0 @ np.array([[0.0, 0.7], [-0.7, 0.0]])
assert abs(sum(E2terms(pg)) - Eex[2]) < 1e-7 and abs(sum(E3terms(pg)) - Eex[3]) < 1e-7
hmin = np.linalg.eigvalsh(Hess)[0]
assert hmin > 0
rng = np.random.default_rng(1)
for _ in range(20):
    u = 0.1 * rng.standard_normal((G - N, N))
    t = rng.standard_normal()
    rise = sum(E2terms(p1 + Uc @ u + p0 @ np.array([[0, t], [-t, 0]]))) - Eex[2]
    assert rise > 0 and abs(rise - u.ravel() @ Hess @ u.ravel()) < 1e-7
E2wrong = sum(E2terms(response(0 * p0)))
assert abs(E2wrong - Eex[2]) > 1e-4

# order table for truncated (psi, Lam) and the explicit order 2n+2 remainder
table = []
for n, m in [(0, -1), (0, 0), (1, -1), (1, 0), (1, 1), (1, 2), (2, 1), (2, 2)]:
    Z = [lagrangian(sum(pex[k] * l**k for k in range(n + 1)),
                    sum((Lex[k] * l**k for k in range(m + 1)), 0 * IN), o) for l, o in zip(lams, ops)]
    d = [coef(Z, k) - Eex[k] for k in range(7)]
    first = next(k for k in range(7) if abs(d[k]) > 1e-6)
    assert first == min(2 * n + 1, n + m + 1) + 1 and abs(d[first]) > 1e-4
    rem = None
    if n == m:
        e = pex[n + 1]
        rem = (form(e, 0, e) + dx * np.sum(f * (2 * dens(p0, 0, e)) ** 2) / 2
               - np.sum(Lex[n + 1].T * (e.T @ S[0] @ p0 + p0.T @ S[0] @ e)))
        assert abs(rem - d[first]) < 1e-6
    table.append((n, m, first, d[first], rem))

# S(lam)-orthonormalised first-order orbitals: upper bound, error of order lam^4
W = [energy(orthonormalise(p0 + l * p1, o[3]), o) for l, o in zip(lams, ops)]
assert all(abs(coef(W, k) - Eex[k]) < 1e-6 for k in range(4))
w4 = coef(W, 4) - Eex[4]
lr = 0.1
orl = operators(lr)
Er, Eup = real_energy(lr), energy(orthonormalise(p0 + lr * p1, orl[3]), orl)
assert w4 > 1e-4 and Eup > Er

# linear one-orbital case: lowest eigenvalue of h psi = e S psi
w, U = la.eigh(h[0], S[0])
u0, e0 = U[:, 0], w[0]
e1 = u0 @ (h[1] - e0 * S[1]) @ u0
u1 = -0.5 * (u0 @ S[1] @ u0) * u0 - U[:, 1:] @ (U[:, 1:].T @ (h[1] - e0 * S[1]) @ u0 / (w[1:] - e0))
B = lambda k: h[k] - e0 * S[k] - e1 * S[k - 1]
e3 = u1 @ B(1) @ u1 + 2 * u1 @ B(2) @ u0 + u0 @ B(3) @ u0
low = [min(np.linalg.eigvals(np.linalg.solve(o[3], o[2])), key=lambda z: z.real) for o in ops]
assert abs(e1 - coef(low, 1)) < 1e-8 and abs(e3 - coef(low, 3)) < 1e-7

Ha, a0 = pc['Hartree energy in eV'][0], pc['Bohr radius'][0] * 1e10
print(f"cell L = {L} bohr, grid G = {G}, electrons N = {N}")
print(f"R_A = {RA}, R_B = {RB} bohr; V_A = {VA}, V_B = {VB} Ha; well width = {sV} bohr")
print(f"beta width = {sb} bohr, Q width = {sQ} bohr, q = {q}, D0 = {D0} Ha")
print(f"a = {a} Ha bohr, b = {b} Ha bohr^2; contour radius = {r} bohr, points = {M}")
print(f"eps1, eps2, eps3 = {epsall[0]:.6f}, {epsall[1]:.6f}, {epsall[2]:.6f} Ha")
print(f"gap = {epsall[2] - epsall[1]:.6f} Ha; lowest Hessian eigenvalue for real variations = {hmin:.6f} Ha")
print(f"augmentation charge = {q * ((be[0] @ p0) ** 2).sum():.6f} electrons")
print(f"S1_11, S1_12, S1_22 = {S1o[0,0]:.6f}, {S1o[0,1]:.6f}, {S1o[1,1]:.6f} 1/bohr")
print(f"Lam1_11, 12, 22 = {L1[0,0]:.6f}, {L1[0,1]:.6f}, {L1[1,1]:.6f} Ha/bohr")
print(f"E0 = {Eex[0]:.8f} Ha")
print(f"E1 formula = {E1:.8f}, exact = {Eex[1]:.8f} Ha/bohr")
print(f"  part -sum eps_i S1_ii = {-np.sum(eps * np.diag(S1o)):.8f} Ha/bohr")
for s, t in zip(["<1|A0|1>", "2<1|A1|0>", "<0|A2|0>", "n1 f n1/2"], E2terms(p1)):
    print(f"  E2 term {s} = {t:.8f} Ha/bohr^2")
print(f"E2 formula = {E2:.8f}, exact = {Eex[2]:.8f} Ha/bohr^2")
print(f"E2 with S1 dropped from the constraint and phi kept orthogonal to the occupied states = {E2wrong:.8f} Ha/bohr^2")
for s, t in zip(["<1|A1|1>", "2<1|A2|0>", "<0|A3|0>", "v1 n2~", "g n1^3/6", "-Lam1 C2~"], E3terms(p1)):
    print(f"  E3 term {s} = {t:.8f} Ha/bohr^3")
print(f"E3 formula = {E3:.8f}, exact = {Eex[3]:.8f} Ha/bohr^3")
print(f"rotated gauge (a_12 = 0.7/bohr): -Lam1 C2~ = {E3terms(pg)[5]:.8f}, E3 = {sum(E3terms(pg)):.8f} Ha/bohr^3")
print(f"exact E4 = {Eex[4]:.6f} Ha/bohr^4, E5 = {Eex[5]:.6f} Ha/bohr^5, E6 = {Eex[6]:.5f} Ha/bohr^6")
for n, m, first, d, rem in table:
    extra = "" if rem is None else f", remainder formula {rem:.5f}"
    print(f"n={n}, m={m}: first wrong order k={first}, error {d:.5f}{extra} Ha/bohr^k")
print(f"orthonormalised trial: excess order-4 coefficient = {w4:.6f} Ha/bohr^4")
print(f"lam = {lr} bohr: exact E = {Er:.8f} Ha, orthonormalised trial - exact = {Eup - Er:.3e} Ha")
s2 = Eex[0] + E1 * lr + E2 * lr**2
print(f"  series to order 2 = {s2:.8f} Ha, to order 3 = {s2 + E3 * lr**3:.8f} Ha")
print(f"linear case: e0 = {e0:.6f} Ha, e1 = {e1:.6f} Ha/bohr")
print(f"linear case: e3 formula = {e3:.8f}, exact = {coef(low, 3):.8f} Ha/bohr^3")
print(f"electronic 2 E2 = {2 * E2:.6f} Ha/bohr^2 = {2 * E2 * Ha / a0**2:.4f} eV/A^2")
print(f"electronic 6 E3 = {6 * E3:.6f} Ha/bohr^3 = {6 * E3 * Ha / a0**3:.3f} eV/A^3")
print("success")
```

Output:

```
cell L = 8.0 bohr, grid G = 33, electrons N = 2
R_A = 3.0, R_B = 5.0 bohr; V_A = -4.0, V_B = -3.0 Ha; well width = 0.7 bohr
beta width = 0.5 bohr, Q width = 0.5 bohr, q = 0.5, D0 = 0.5 Ha
a = 1.0 Ha bohr, b = 0.5 Ha bohr^2; contour radius = 0.1 bohr, points = 24
eps1, eps2, eps3 = -2.234748, -1.368703, -0.575343 Ha
gap = 0.793360 Ha; lowest Hessian eigenvalue for real variations = 1.056676 Ha
augmentation charge = 0.277532 electrons
S1_11, S1_12, S1_22 = -0.067136, -0.114961, -0.026936 1/bohr
Lam1_11, 12, 22 = 0.417070, 0.156146, 0.201995 Ha/bohr
E0 = -4.31435696 Ha
E1 formula = 0.78641232, exact = 0.78641232 Ha/bohr
  part -sum eps_i S1_ii = -0.18689881 Ha/bohr
  E2 term <1|A0|1> = 0.47203971 Ha/bohr^2
  E2 term 2<1|A1|0> = -1.38677753 Ha/bohr^2
  E2 term <0|A2|0> = -0.05002261 Ha/bohr^2
  E2 term n1 f n1/2 = 0.40691888 Ha/bohr^2
E2 formula = -0.55784155, exact = -0.55784155 Ha/bohr^2
E2 with S1 dropped from the constraint and phi kept orthogonal to the occupied states = -0.62326027 Ha/bohr^2
  E3 term <1|A1|1> = -0.18023315 Ha/bohr^3
  E3 term 2<1|A2|0> = 0.32886543 Ha/bohr^3
  E3 term <0|A3|0> = 0.12998510 Ha/bohr^3
  E3 term v1 n2~ = 0.00597212 Ha/bohr^3
  E3 term g n1^3/6 = 0.00728903 Ha/bohr^3
  E3 term -Lam1 C2~ = -0.23028678 Ha/bohr^3
E3 formula = 0.06159174, exact = 0.06159174 Ha/bohr^3
rotated gauge (a_12 = 0.7/bohr): -Lam1 C2~ = -0.30010767, E3 = 0.06159174 Ha/bohr^3
exact E4 = 0.119090 Ha/bohr^4, E5 = -0.044212 Ha/bohr^5, E6 = -0.00818 Ha/bohr^6
n=0, m=-1: first wrong order k=1, error 0.18690 Ha/bohr^k
n=0, m=0: first wrong order k=2, error 0.57449, remainder formula 0.57449 Ha/bohr^k
n=1, m=-1: first wrong order k=2, error -1.02611 Ha/bohr^k
n=1, m=0: first wrong order k=3, error 0.23029 Ha/bohr^k
n=1, m=1: first wrong order k=4, error 0.62232, remainder formula 0.62232 Ha/bohr^k
n=1, m=2: first wrong order k=4, error 0.68521 Ha/bohr^k
n=2, m=1: first wrong order k=5, error 0.00326 Ha/bohr^k
n=2, m=2: first wrong order k=6, error 0.38260, remainder formula 0.38260 Ha/bohr^k
orthonormalised trial: excess order-4 coefficient = 0.437950 Ha/bohr^4
lam = 0.1 bohr: exact E = -4.24122110 Ha, orthonormalised trial - exact = 4.359e-05 Ha
  series to order 2 = -4.24129415 Ha, to order 3 = -4.24123255 Ha
linear case: e0 = -2.967888 Ha, e1 = 0.563105 Ha/bohr
linear case: e3 formula = 0.18627037, exact = 0.18627037 Ha/bohr^3
electronic 2 E2 = -1.115683 Ha/bohr^2 = -108.4150 eV/A^2
electronic 6 E3 = 0.369550 Ha/bohr^3 = 67.861 eV/A^3
success
```
